# Band-filling correction for a shallow donor in a small ZnO supercell

A model donor in a cubic cell with the volume of 72-atom ZnO has an energy of 0.873 eV on a shifted $2^3$ mesh of wave vectors, 0.594 eV on a shifted $4^3$ mesh and −0.243 eV with the zone centre $\Gamma$ alone. The ion, cell and electron number are the same in all three. When the band-filling correction is switched on, the first two values become −0.116 eV each, while the third does not move. This guide explains what the setting subtracts, why $\Gamma$ behaves differently, and what error is left.

## What the setting computes

A shallow donor gives its electrons to the conduction band. In a small periodic cell they form a dense electron gas and occupy states well above the band minimum. In the dilute crystal, an electron released by the donor can sit at the minimum. The excess energy belongs to the cell's artificial donor density.

Let $e_{n\mathbf k}$ be the supercell eigenvalues, $w_{\mathbf k}$ the mesh weights with sum 1, and $\eta_{n\mathbf k}$ the occupations. An occupation is at most $g$, with $g=2$ for spin-paired bands. The correction, to be added to the total energy, is

$$
\Delta E_{\rm bf}=-\sum_{n\mathbf k}w_{\mathbf k}\eta_{n\mathbf k}(e_{n\mathbf k}-E_{\rm ref})\,\Theta(e_{n\mathbf k}-E_{\rm ref}),
$$

$$
E_{\rm ref}=E_{\rm CBM}^{\rm host}+\Delta V .
$$

Here $E_{\rm CBM}^{\rm host}$ is the conduction minimum of the perfect crystal, and $\Delta V$ is the electron's potential energy far from the donor minus its value at the equivalent host site. The step function $\Theta$ is 1 for positive argument and 0 otherwise. It excludes the valence bands and any occupied level below the host minimum.

The implementation is short:

```
height = energy - host_minimum - alignment
terms  = weight * occupation * height
result = -sum(terms where height > 0)
```

If the stored occupations already contain the weights, the factor `weight` must be dropped. If they run from 0 to 1 for a spin-paired band, they must be multiplied by 2.

When occupations have to be generated at zero temperature, each state can hold $gw_{\mathbf k}$ electrons per cell. Sort all states from all mesh points by energy and fill them until $N$ electrons are placed. If the last level is degenerate, share the remaining electrons equally among its states, so that the filling does not break the symmetry. Include the higher folded bands: a supercell has a small Brillouin zone, and the Fermi sphere may cross its boundary.

## Why eigenvalues can correct a total energy

The total energy is not the sum of eigenvalues, so the formula needs a justification. Consider the mean-field model used for the numbers above: electrons of effective mass $m$ interact with a donor ion and with their own average density in a medium of permittivity $\varepsilon$. Let $f_i=w_{\mathbf k}\eta_{n\mathbf k}$. With $e^2$ short for the squared charge divided by $4\pi\varepsilon_0$,

$$
E=\sum_i f_i\langle i|T|i\rangle+\frac{2\pi e^2}{\varepsilon\Omega}\sum_{\mathbf G\ne0}\frac{|\rho_{\mathbf G}|^2}{G^2}.
$$

Here $\rho_{\mathbf G}=Z_{\mathbf G}-\sum_i f_i n_{i\mathbf G}$ is the ion density minus the electron density, in Fourier components, and $\Omega$ is the cell volume. The term $\mathbf G=0$ is absent because the cell is neutral.

Differentiate with respect to $f_i$ at fixed orbitals. Since $\partial\rho_{\mathbf G}/\partial f_i=-n_{i\mathbf G}$, and the terms $\mathbf G$ and $-\mathbf G$ are complex conjugates,

$$
\frac{\partial E}{\partial f_i}=\langle i|T|i\rangle-\frac{4\pi e^2}{\varepsilon\Omega}\sum_{\mathbf G\ne0}\frac{\rho_{\mathbf G}n_{i\mathbf G}^*}{G^2}.
$$

The electron's potential energy has components $V_{\mathbf G}=-4\pi e^2\rho_{\mathbf G}/(\varepsilon\Omega G^2)$, so the second term is $\langle i|V|i\rangle$ and the derivative is $e_i$. The orbitals also change with $f_i$. At self-consistency their first-order contribution is $\sum_j f_je_j\,\delta\langle j|j\rangle$, which vanishes because they stay normalized. Hence $dE/df_i=e_i$.

Now change the occupations by $\Delta f_i$ along a straight path with $0\le\lambda\le1$:

$$
\Delta E=\int_0^1\sum_i\Delta f_i\,e_i(\lambda)\,d\lambda\simeq\sum_i\Delta f_i\,e_i(0).
$$

The eigenvalues change along the path in proportion to $\Delta f$, so the neglected part is of second order in the transfer. Taking $f_i$ electrons out of each level above the reference and assigning them the energy $E_{\rm ref}$ gives $\sum_i f_i(E_{\rm ref}-e_i)$. This is the correction, with its minus sign.

This step was tested on the model. Moving the electron from the $2^3$ mesh to $\Gamma$ changes the self-consistent total energy by 1.11628 eV; eigenvalues in the $2^3$ potential predict 1.11629 eV. The orbitals hardly relax in this small cell. A localized level that changes shape when occupied could give a larger second-order error.

## The parabolic band as a check

Let $e_{\mathbf k}=Ak^2$ with $A=\hbar^2/2m$ and $E_{\rm ref}=0$. The supercell Brillouin zone has volume $(2\pi)^3/\Omega$. On a dense mesh, the weighted sum over the zone and all folded bands therefore becomes $\Omega/(2\pi)^3$ times an integral over all $\mathbf k$. Counting the electrons gives

$$
N=\frac{g\Omega}{(2\pi)^3}\int_0^{k_F}4\pi k^2dk=\frac{g\Omega k_F^3}{6\pi^2},
$$

and summing their energies gives

$$
\frac{g\Omega}{(2\pi)^3}\int_0^{k_F}4\pi k^2\,Ak^2dk=\frac{g\Omega Ak_F^5}{10\pi^2}=\frac35NAk_F^2 .
$$

The last equality uses $g\Omega k_F^3=6\pi^2N$. Solving the count for $k_F$,

$$
\Delta E_{\rm bf}=-\frac35N\frac{\hbar^2}{2m}\left(\frac{6\pi^2N}{g\Omega}\right)^{2/3}.
$$

For the example take $a=0.325$ nm, $c=0.52$ nm and $m=0.28$ electron masses. The $3\times3\times2$ wurtzite supercell has 72 atoms and $\Omega=0.8562$ nm³, and $A=0.13607$ eV nm². With one electron and paired spins,

$$
k_F=\left(\frac{3\pi^2}{0.8562}\right)^{1/3}=3.258\ {\rm nm}^{-1},
$$

$$
E_F=0.13607\times3.258^2=1.444\ {\rm eV},
$$

and $\Delta E_{\rm bf}=-0.6\times1.444=-0.867$ eV, or about −84 kJ/mol. Explicit summation over a $30^3$ mesh in the hexagonal cell also gives −0.867 eV. For cells of 32 and 192 atoms the sums are −1.488 and −0.451 eV, again in agreement with the formula.

The powers have simple origins. A larger cell dilutes the electrons, giving $\Omega^{-2/3}$. A second electron doubles the number and also raises the Fermi level, so the correction grows by $2^{5/3}=3.17$, to −2.751 eV. If one electron occupies a single spin direction, $g=1$ and the correction grows by $2^{2/3}=1.59$, to −1.376 eV. The spin treatment of the correction must therefore match that of the total energy.

## Use the sum from the actual mesh

The closed formula describes a dense mesh. For the same parabola in the hexagonal cell, $\Gamma$-centred meshes give:

- $1^3$: 0
- $2^3$: −1.092 eV
- $3^3$: −0.917 eV
- $4^3$: −0.904 eV
- $8^3$: −0.870 eV

The first value is zero because the single point is the band minimum, where both spin states are available. The second can be worked by hand. Each of the eight points has weight 1/8 and holds 0.25 electron per band. $\Gamma$ takes 0.25 electron at zero energy. The next point lies halfway along the shortest reciprocal vector, of length $2\pi/(2c)$, so its energy is $A(\pi/2c)^2=1.242$ eV. On this zone face two folded bands meet, and together they hold 0.50 electron. The last 0.25 electron goes to the in-plane face centres. The in-plane reciprocal vectors have length $4\pi/(3\sqrt3a)$, and half of this gives $A(2\pi/3\sqrt3a)^2=1.884$ eV. The sum is

$$
0.50\times1.242+0.25\times1.884=1.092\ {\rm eV}.
$$

Without the second folded band the answer would be wrong, even though the mesh has only eight points.

If the total energy was computed on this mesh, 1.092 eV is the filling energy it contains, in the parabolic model. Subtracting the dense-mesh 0.867 eV would leave 0.225 eV behind. The rule follows from the derivation: eigenvalues, weights and occupations must come from the calculation whose total energy is being corrected.

## The opening numbers explained

The donor model uses a cube of the same volume, with side $L=0.9496$ nm. Its ion is a Gaussian charge of width $s=0.1$ nm, and $\varepsilon=8.5$. Donor energies are measured from an isolated ionized donor plus an electron at the host minimum.

To leading order in the donor potential, the electron density is uniform. The energy is then the mean kinetic energy plus a mesh-independent electrostatic term. That term is −0.241 eV; its value is traced in the section on the remaining error.

On the shifted $2^3$ mesh every component of $\mathbf k$ is $\pm\pi/2L$, so the kinetic energy is $3A(\pi/2L)^2=1.117$ eV. On the shifted $4^3$ mesh the components are $\pm\pi/4L$ and $\pm3\pi/4L$. Each of the 64 points holds 2/64 electron, so one electron fills 32 points. In units of $(\pi/4L)^2$, these are eight points with $k^2=1+1+1=3$ and 24 with $k^2=1+1+9=11$. Their mean is

$$
\frac{8\times3+24\times11}{32}=9,
$$

and the kinetic energy is $9A(\pi/4L)^2=0.838$ eV. At $\Gamma$ it is zero. Adding −0.241 eV predicts 0.876, 0.597 and −0.241 eV. The self-consistent values are 0.873, 0.594 and −0.243 eV, so the mesh dependence is almost entirely kinetic filling energy.

On shifted meshes the correction removes nearly all of it. The corrected energies on shifted $2^3$, $4^3$ and $6^3$ meshes are −0.1160, −0.1162 and −0.1167 eV, although the uncorrected ones differ by up to 0.28 eV.

The $\Gamma$ calculation is different because its occupied level lies 0.129 eV below the aligned host minimum. The step function gives zero correction, and the energy stays at −0.243 eV. On the $2^3$ mesh the electron has been assigned the energy $E_{\rm ref}$; at $\Gamma$ it keeps its lower level. By the eigenvalue argument, the two results should differ by $E_{\rm ref}-e_\Gamma$, evaluated in the $2^3$ potential. The difference found is $-0.116+0.243=0.127$ eV. The 0.129 eV above refers to the slightly different $\Gamma$ potential. Results from $\Gamma$ alone and from a shifted mesh should therefore not be mixed in one size extrapolation without accounting for this energy. Coarse meshes that contain $\Gamma$ need the same care: $\Gamma$-centred $2^3$ and $4^3$ meshes give corrected energies of −0.180 and −0.121 eV. On the $4^3$ mesh the difference from −0.116 eV is mostly the $\Gamma$ level, which again keeps its lower energy. On the $2^3$ mesh that level gives only 0.022 of the 0.064 eV; most of the rest comes from the far-site value, which drops to 0.086 eV, against 0.125 eV on the shifted $4^3$ mesh.

## Align the potential before summing

The average potential of a periodic calculation is a convention. Adding a constant $C$ to the supercell potential changes every $e_{n\mathbf k}$ and $\Delta V$ by $C$, so their difference is unchanged. Without alignment, and with all occupied levels above both references, an error in the reference enters $N$ times.

With $C=0.30$ eV on the $4^3$ mesh, the aligned correction remains −0.710 eV. Setting $\Delta V=0$ gives −1.135 eV. The error of 0.425 eV is the imposed 0.30 eV plus the donor's own far-site shift of 0.125 eV. The latter would be missed even if the two calculations used the same average potential.

The far site must really be far from the defect. In this model the cube corner is the farthest point. In an atomistic cell, compare several distant sites; their spread times $N$ shows how strongly the correction depends on the choice of site. It does not reveal an offset that all of them share. Here the corner and the edge midpoint, at 0.125 and 0.089 eV, differ by only 0.036 eV, although both would be at zero far from an isolated neutral donor.

## What remains after band filling

For a nearly uniform electron the average potential is zero, so each level is its kinetic energy to first order. If all occupied levels lie above $E_{\rm ref}=V_{\rm far}$, adding the correction for one electron gives

$$
\left[\langle T\rangle+E_{\rm lat}-U\right]-\left[\langle T\rangle-V_{\rm far}\right]=E_{\rm lat}-U+V_{\rm far}.
$$

$E_{\rm lat}$ is the electrostatic energy of the periodic ion in a uniform electron background, and $U$ is the energy of the isolated ion charge. The kinetic energy has gone; the interaction has not.

For a point ion, $L$ is the only length, so this residue is a number times $e^2/(\varepsilon L)$. A narrow Gaussian does not change it. To see this, write

$$
E_{\rm lat}=\frac{2\pi e^2}{\varepsilon\Omega}\sum_{\mathbf G\ne0}\frac{e^{-G^2s^2}}{G^2},
$$

$$
V_{\rm far}=-\frac{4\pi e^2}{\varepsilon\Omega}\sum_{\mathbf G\ne0}\frac{e^{-G^2s^2/2}}{G^2}e^{i\mathbf G\cdot\mathbf r_c},
$$

with $\mathbf r_c$ the corner. Differentiation with respect to $s^2$ cancels $G^2$. In $E_{\rm lat}$, the sum over all $\mathbf G$ gives the change of $U$, apart from exponentially small overlap of neighbouring ions; removing $\mathbf G=0$ leaves $+2\pi e^2/(\varepsilon\Omega)$. In $V_{\rm far}$, the full sum is the ion density at the corner, which is negligible; removing $\mathbf G=0$ leaves $-2\pi e^2/(\varepsilon\Omega)$. The two cancel.

Numerically the residue is $-0.617\,e^2/(\varepsilon L)$, or −0.110 eV here. Since $V_{\rm far}=0.131$ eV for a uniform electron, $E_{\rm lat}-U=-0.110-0.131=-0.241$ eV, the term used above. The self-consistent corrected energy is −0.116 eV. Most of the extra −0.006 eV comes from the electron density gathering at the ion, which lowers the far-site value from 0.131 to 0.125 eV.

The size study keeps a shifted $4^3$ mesh in every cell, so its spacing shrinks as the cell grows. The energies before and after correction are:

- 72 atoms: 0.594 and −0.116 eV
- 144 atoms: 0.329 and −0.094 eV
- 288 atoms: 0.171 and −0.076 eV
- 576 atoms: 0.079 and −0.062 eV

For the largest cell, reducing the basis from 257 to 123 plane waves moves the corrected energy by less than 0.01 meV. The mesh matters more there: a shifted $6^3$ mesh gives 0.090 and −0.065 eV. Most of this 3 meV shift in the corrected value arises because its lowest levels fall below the reference and keep their lower energy.

At 72 atoms the correction reduces the distance from the chosen dilute reference about fivefold. At 576 atoms the gain is small. The filling energy falls as $L^{-2}$, while the attractive electrostatic part falls roughly as $L^{-1}$. The uncorrected energy must then pass through zero. Of the −0.241 eV, the $L^{-1}$ part is −0.253 eV; the Gaussian width adds 0.012 eV, which falls as $L^{-3}$. The first-order estimate therefore puts the zero at about $0.838/0.253\simeq3.3$ times the original side. Self-consistent energies, which include the gathering of the electron at the ion, cross zero earlier, at about 3.1 times on the $4^3$ mesh (about 3.2 on a $6^3$ mesh). Near that size it would agree with the dilute reference only through cancellation, while still changing with cell size. A size study should therefore correct the filling first and then examine the remainder. It follows $1/L$ only while the electron is nearly uniform. Doubling the side from 72 to 576 atoms already leaves slightly more than half of it, and in much larger cells the electron binds to the ion, so a straight line in $1/L$ is not a safe extrapolation.

The −0.062 eV at 576 atoms also happens to be close to the hydrogenic donor binding energy, 53 meV. It is not a calculation of that binding: the uniform-electron residue alone is −0.055 eV at this size. The hydrogenic radius is 1.61 nm, against a cell side of 1.90 nm. The model also lets its one electron repel its own average density, so it should not be used to obtain the bound state.

## When to use the correction

For a neutral shallow donor, add $\Delta E_{\rm bf}$ to the formation energy. Leaving it out makes the neutral state too high. The donor level, taken as the neutral-state energy minus the ionized-state energy, then moves up by the same amount and may appear inside the conduction band. An ionized donor with no conduction electrons has no such filling term.

For a deep donor whose occupied level lies below the host minimum, the result should be zero. An artificial well, 30 eV deep and 0.2 nm wide, tests this case: its occupied level is 11.9 eV below the reference and the correction vanishes. Without the step function, the formula would add 11.9 eV by lifting a bound electron to the band edge. If a defect band crosses the reference, the sum splits it into counted and uncounted parts. A larger cell is then needed to decide whether the level is bound.

The parameters are rough values for ZnO, but the donor density is far from typical. One donor in this cell means $1.17\times10^{21}$ cm⁻³, around or above the upper end for heavily doped films and far above lightly doped crystals. At this filling a real conduction band is not parabolic. With the two-band relation $E(1+E/E_g)=\hbar^2k^2/2m$ and a gap $E_g=3.4$ eV, the dense-mesh correction changes from −0.867 to −0.700 eV. This 0.17 eV shift is a further reason to sum computed eigenvalues and keep the parabola as a check.

Other effects can be ranked for the same cell. A mass 10% heavier along $z$ changes the parabolic result to −0.840 eV. Heating the electrons to 300 K raises their mean energy by only 1.1 meV, because the Fermi energy is so large. Exchange in a uniform gas of this density is about −1.12 eV per electron without screening, and −0.13 eV if divided by the static permittivity; it is absent from the donor model. A calculation with exact exchange does not apply the static permittivity to it, so the smaller value should not be assumed there. Where exchange is included, band filling does not cancel it. Exact exchange is quadratic in the occupations, so by $dE/df_i=e_i$ the sum of occupied eigenvalues contains it twice. If all these levels stay above the reference, subtracting the sum reverses the sign of this energy. For a functional with one quarter of unscreened exact exchange, that would take the uniform-gas estimate of this part from −0.28 to +0.28 eV. At this density the condition is not met: exchange lowers the bottom level to −0.75 eV and puts 29% of the electrons below the reference, where the step function leaves them alone, so the estimate becomes +0.19 eV. This reversal does not carry over to local or semilocal functionals, whose exchange is not quadratic in the occupations and depends on the total density, valence electrons included. If the ions are held fixed, electronic screening alone applies. With a permittivity near 4, the electrostatic residue for a uniform electron grows from −0.11 to −0.23 eV, and the gathering of the electron at the ion makes it somewhat larger still. The exchange energy and the electrostatic residue are both larger than the scatter left between shifted meshes after correction, so agreement between meshes does not establish the accuracy of the dilute limit.

The remaining printed values are in the numerical output.

## Table of computed values

```
Lattice a, c: 0.325, 0.520 nm
Effective mass: 0.28 electron masses
Static permittivity: 8.5 (relative)
Gap used for nonparabolicity: 3.4 eV
Gaussian ion width: 0.10 nm
72-atom cell volume: 0.8562 nm^3
Equivalent cube side: 0.9496 nm
Electron density: 1.168e+21 cm^-3
hbar^2/2m: 0.13607 eV nm^2
Fermi wave number: 3.2580 nm^-1
Fermi energy: 1.4443 eV
Parabolic correction, formula: -0.8666 eV
32 atoms, 30^3 sum / formula: -1.4880 / -1.4880 eV
72 atoms, 30^3 sum / formula: -0.8666 / -0.8666 eV
192 atoms, 30^3 sum / formula: -0.4507 / -0.4506 eV
Gamma-centred 1^3 parabolic correction: 0.0000 eV
Gamma-centred 2^3 parabolic correction: -1.0917 eV
Gamma-centred 3^3 parabolic correction: -0.9168 eV
Gamma-centred 4^3 parabolic correction: -0.9037 eV
Gamma-centred 8^3 parabolic correction: -0.8700 eV
Two-electron correction, 30^3: -2.7512 eV
Spin-polarized correction, 30^3: -1.3756 eV
Ion-only far-site alignment: 0.1306 eV
Isolated Gaussian-ion self-energy: 0.4779 eV
Donor energies below: relative to ionized donor + electron at minimum
Shifted 2^3 mesh, raw / corrected: 0.8731 / -0.1160 eV
Shifted 4^3 mesh, raw / corrected: 0.5938 / -0.1162 eV
Shifted 6^3 mesh, raw / corrected: 0.6400 / -0.1167 eV
Gamma-only donor energy: -0.2432 eV
Gamma level minus aligned minimum: -0.1288 eV
2^3 minus Gamma total energy: 1.11628 eV
Same change from eigenvalues: 1.11629 eV
SCF far-site alignment, 4^3: 0.1246 eV
Imposed potential offset: 0.30 eV
Offset run, aligned / unaligned correction: -0.7099 / -1.1345 eV
72 atoms, raw / correction / corrected: 0.5938 / -0.7099 / -0.1162 eV
144 atoms, raw / correction / corrected: 0.3289 / -0.4230 / -0.0940 eV
288 atoms, raw / correction / corrected: 0.1713 / -0.2477 / -0.0764 eV
576 atoms, raw / correction / corrected: 0.0790 / -0.1414 / -0.0624 eV
Uniform-electron residue, 72 atoms: -0.1100 eV
Residue coefficient of e^2/(eps L): -0.6167 (dimensionless)
123 minus 257 plane waves, 576 atoms: -0.0079 meV
Deep well depth, width: 30.0 eV, 0.20 nm
Deep occupied level minus reference: -11.9291 eV
Nonparabolic correction: -0.7001 eV
Correction with 10% heavier z mass: -0.8395 eV
Mean-energy rise at 300 K: 1.141 meV
Screened exchange per electron: -0.1318 eV
Residue with permittivity 4: -0.2338 eV
Hydrogenic donor radius: 1.6064 nm
Hydrogenic donor binding: 52.73 meV
```
